# The finite emission step of two-dimensional electrons with polar optical phonons: test program

```python
# Result under test: the emission rate of a 2D electron coupled to a polar
# optical phonon is zero below the phonon energy hw and jumps there to
#     step = (N + 1) * m * W(k0) / hbar^3,   k0 = sqrt(2 m hw) / hbar,
# where N is the phonon occupation, m the band mass and W(q) the squared
# coupling times the sheet area. For a polar sheet
#     W(q) = (e^2 Z / (2 eps0 eps(q)))^2 * hbar / (2 mu omega cell),
#     eps(q) = kappa + r0 q,
# Z: effective charge, mu: reduced mass, cell: cell area,
# kappa: mean permittivity of the surroundings, r0: sheet screening length.
# Internal units: eV, nm, s; masses in electron masses.
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

hbar = C.hbar / C.e                              # eV s
h2m = C.hbar**2 / C.m_e / C.e * 1e18             # hbar^2/m_e, eV nm^2
coul = C.e / (2 * C.epsilon_0) * 1e9             # e^2/(2 eps0), eV nm
amu = C.atomic_mass / C.m_e

# Rough parameters in the regime of monolayer MoS2 between hBN layers
m, hw, T = 0.45, 0.048, 300.0
Z, kappa, r0, lattice = 1.0, 5.0, 4.0, 0.32
mass_metal, mass_pair = 96.0, 64.0               # atomic mass units
kT = C.k * T / C.e
cell = np.sqrt(3) / 2 * lattice**2
mu = mass_metal * mass_pair / (mass_metal + mass_pair)
cell_mass = mass_metal + mass_pair


def eps(q):
    return kappa + r0 * q


zero_point = h2m / (2 * mu * amu * hw)           # nm^2


def W(q):
    return (coul * Z / eps(q))**2 * zero_point / cell


N = 1 / np.expm1(hw / kT)
k0 = np.sqrt(2 * m * hw / h2m)
rate_unit = m / (h2m * hbar)                     # m/hbar^3
step = (N + 1) * rate_unit * W(k0)
theta = (np.arange(400) + 0.5) * 2 * np.pi / 400


def averaged_rate(energy, phonon=-1, momentum=False):
    """Golden rule reduced to an angular mean; phonon=-1 emits, +1 absorbs."""
    final = energy + phonon * hw
    if final <= 0:
        return 0.0
    k, kf = np.sqrt(2 * m * np.array([energy, final]) / h2m)
    q = np.sqrt(k**2 + kf**2 - 2 * k * kf * np.cos(theta))
    weight = 1 - kf / k * np.cos(theta) if momentum else 1.0
    return (N + (phonon < 0)) * rate_unit * np.mean(W(q) * weight)


def mesh_rate(energy, phonon=-1, momentum=False, kmax=0.6, n=1200):
    """Golden rule as an explicit sum over final states, Gaussian delta."""
    dk = 2 * kmax * k0 / n
    axis = (np.arange(n) + 0.5) * dk - kmax * k0
    kx, ky = axis[:, None], axis[None, :]
    k = np.sqrt(2 * m * energy / h2m)
    sigma = 0.005 * hw
    miss = energy + phonon * hw - h2m * (kx**2 + ky**2) / (2 * m)
    delta = np.exp(-0.5 * (miss / sigma)**2) / (sigma * np.sqrt(2 * np.pi))
    weight = 1 - kx / k if momentum else 1.0
    total = np.sum(W(np.hypot(kx - k, ky)) * delta * weight)
    return (2 * np.pi / hbar * (N + (phonon < 0)) * total
            * dk**2 / (2 * np.pi)**2)


# Potential of a lattice of in-plane dipoles with a sine modulation:
# the amplitude is P/(2 eps0) exp(-q z), with no other dependence on q.
site = np.arange(-500, 501)
X, Y = site[:, None], site[None, :]
height = 1.5
for q_test in (0.3, 0.5):
    soft = np.exp(-(X**2 + Y**2) / 150.0**2)
    lattice_sum = np.sum(-X * np.sin(q_test * X) * soft
                         / (X**2 + Y**2 + height**2)**1.5) / (4 * np.pi)
    expected = -0.5 * np.exp(-q_test * height)
    # finite range of the soft cutoff leaves an error below 0.2 percent
    assert abs(lattice_sum / expected - 1) < 2e-3

# Screening by a polarizable sheet between two different dielectrics
n_z, dz, q_z, sheet = 4001, 0.01, 1.0, 6.0
half = np.where(np.arange(n_z + 1) <= n_z // 2, 3.0, 7.0)
left, right = half[:-1], half[1:]
band = np.zeros((3, n_z))
band[0, 1:] = -right[:-1] / dz**2
band[2, :-1] = -left[1:] / dz**2
band[1] = (left + right) * (1 / dz**2 + q_z**2 / 2)
band[1, n_z // 2] += sheet * q_z**2 / dz
source = np.zeros(n_z)
source[n_z // 2] = 1 / dz
phi = solve_banded((1, 1), band, source)[n_z // 2]
assert abs(phi * 2 * q_z * (5.0 + sheet / 2 * q_z) - 1) < 1e-4

# Oscillator displacement elements: |<n+1|x|n>|^2 = (n+1)/2 in natural units
x_osc = np.linspace(-8, 8, 801)
dx = x_osc[1] - x_osc[0]
_, states = eigh_tridiagonal(1 / dx**2 + x_osc**2 / 2,
                             np.full(800, -0.5 / dx**2),
                             select='i', select_range=(0, 4))
for level in range(4):
    element = np.sum(states[:, level + 1] * x_osc * states[:, level])**2
    assert abs(element / ((level + 1) / 2) - 1) < 1e-3
levels = np.arange(400)
boltzmann = np.exp(-levels * hw / kT)
assert abs(np.sum((levels + 1) * boltzmann) / boltzmann.sum() - N - 1) < 1e-10

# Step from explicit sums: nothing below, finite limit from above
below = mesh_rate(0.95 * hw)
above = [mesh_rate((1 + x) * hw) for x in (0.05, 0.10, 0.15)]
coarse = [mesh_rate((1 + x) * hw, n=600) for x in (0.05, 0.10, 0.15)]
mesh_step = 3 * above[0] - 3 * above[1] + above[2]
coarse_step = 3 * coarse[0] - 3 * coarse[1] + coarse[2]
assert below < 1e-10 * step
assert abs(mesh_step / step - 1) < 3e-3          # cubic extrapolation error
assert abs(coarse_step / mesh_step - 1) < 1e-3
for x, value in zip((0.05, 0.10, 0.15), above):
    assert abs(value / averaged_rate((1 + x) * hw) - 1) < 1e-3
loss = [mesh_rate((1 + x) * hw, momentum=True) for x in (0.05, 0.10, 0.15)]
loss_step = 3 * loss[0] - 3 * loss[1] + loss[2]
assert abs(loss_step / step - 1) < 3e-3
assert abs(loss[1] / averaged_rate(1.1 * hw, momentum=True) - 1) < 1e-3

# Initial slopes above threshold
p = r0 * k0 / eps(k0)
slope, slope_loss = -1.5 * p * (1 - p), -1.5 * p * (1 - p) - p
tiny = 1e-4
num_slope = (averaged_rate((1 + tiny) * hw) / step - 1) / tiny
num_loss = (averaged_rate((1 + tiny) * hw, momentum=True) / step - 1) / tiny
assert abs(num_slope - slope) < 1e-3 and abs(num_loss - slope_loss) < 1e-3

# Absorption by an electron at rest uses the same coupling
absorb_rest = mesh_rate(0.0, phonon=1, kmax=1.2)
assert abs(step / absorb_rest / np.exp(hw / kT) - 1) < 1e-3


# In three dimensions the rate starts as a square root, without a step
def rate_3d(x):
    k, kf = np.sqrt(1 + x), np.sqrt(x)
    return kf * quad(lambda u: 1 / (k * k + kf * kf - 2 * k * kf * u), -1, 1)[0]


ratio_3d = rate_3d(1e-2) / rate_3d(1e-4)
assert abs(ratio_3d / 10 - 1) < 0.02

# Neglected: other phonons (rough deformation potentials) and lifetime width
hw_homo, D_homo, D_ac, sound = 0.050, 40.0, 3.0, 7.0e3
N_homo = 1 / np.expm1(hw_homo / kT)
W_homo = D_homo**2 * h2m / (2 * cell_mass * amu * hw_homo) * cell
step_homo = (N_homo + 1) * rate_unit * W_homo
stiffness = cell_mass * C.atomic_mass * sound**2 / C.e / cell   # eV/nm^2
rate_ac = rate_unit * D_ac**2 * kT / stiffness
width = hbar * (absorb_rest + N_homo * rate_unit * W_homo + rate_ac)
edge = np.tan(0.4 * np.pi)
inside = quad(lambda t: 1 / (np.pi * (1 + t * t)), -np.inf, edge)[0]
assert abs(inside - 0.9) < 1e-8                  # 90 percent point of the step
# Width held constant through the band edge. Its acoustic part dies out below
# the edge; following the density of states, the rise shortens to about 4 meV.
smear = width * edge

# Neglected: dispersion of the polar mode, by solving for each final state
S = coul * Z**2 * h2m / (mu * amu * cell)        # eV^2 nm


def phonon_energy(q):
    return np.sqrt(hw**2 + S * (q / eps(q) - k0 / eps(k0)))


E_disp = 1.05 * hw
k_disp = np.sqrt(2 * m * E_disp / h2m)
parts = []
for angle in theta[::5]:
    def transfer(kf):
        return np.sqrt(k_disp**2 + kf**2 - 2 * k_disp * kf * np.cos(angle))

    def excess(kf):
        return h2m * kf**2 / (2 * m) + phonon_energy(transfer(kf)) - E_disp

    root = brentq(excess, 0.0, k0, xtol=1e-13)
    slope_f = (excess(root + 1e-5) - excess(root - 1e-5)) / 2e-5
    w_q = phonon_energy(transfer(root))
    parts.append(root / abs(slope_f) * W(transfer(root)) * hw / w_q
                 / (-np.expm1(-w_q / kT)))
dispersion_change = np.mean(parts) / hbar / averaged_rate(E_disp) - 1

# Neglected: two-band (massive Dirac) dispersion and state overlap
gap = 1.8
half_gap = gap / 2
hv = np.sqrt(h2m * half_gap / m)
k_dirac = np.sqrt((half_gap + hw)**2 - half_gap**2) / hv
bands, vectors = np.linalg.eigh([[half_gap, hv * k_dirac],
                                 [hv * k_dirac, -half_gap]])
assert abs(bands[1] - half_gap - hw) < 1e-12
band_change = W(k_dirac) / W(k0) * vectors[0, 1]**2 - 1

# Neglected: Pauli blocking and dynamic screening by free carriers
dos = 4 * m / (2 * np.pi * h2m)                  # two spins, two valleys


def occupation(k_squared, density):
    fugacity = np.expm1(density / (dos * kT))
    boltz = fugacity * np.exp(-h2m * k_squared / (2 * m * kT))
    return boltz / (1 + boltz)


def polarizability(density, eta):
    k = np.linspace(0, 4 * k0, 40001)
    b = h2m * k * k0 / m

    def angular(a):
        a = a + 1j * eta
        return 1 / (np.sqrt(a - b) * np.sqrt(a + b))
    recoil = h2m * k0**2 / (2 * m)
    kernel = angular(hw - recoil) - angular(hw + recoil)
    return 4 / (2 * np.pi) * trapezoid(
        k * occupation(k**2, density) * kernel, k)


n_k = 900
dk = 9 * k0 / n_k
axis = (np.arange(n_k) + 0.5) * dk - 4.5 * k0
KX, KY = axis[:, None] - k0 / 2, axis[None, :]
before, after = KX**2 + KY**2, (KX + k0)**2 + KY**2
direct = 4 * dk**2 / (2 * np.pi)**2 * np.sum(
    (occupation(before, 0.01) - occupation(after, 0.01))
    / (hw + 0.005j + h2m * (before - after) / (2 * m)))
assert abs(polarizability(0.01, 0.005) / direct - 1) < 1e-3

carriers = []
for density in (0.001, 0.01):                    # nm^-2
    blocking = occupation(0.0, density)
    total_eps = eps(k0) - coul / k0 * polarizability(density, 2e-4)
    carriers.append((density * 1e14, blocking, abs(eps(k0) / total_eps)**2))

# Neglected: a driving field. Only the energy scale for the final state at
# rest is computed. For a rate labelled by electron momentum, acceleration sets
# the larger scale sqrt(hbar v e F), about 11 meV here, and the step rises over
# about 23 meV for motion along the field.
field = 0.01                                     # MV/cm
field_smear = (h2m * (0.1 * field)**2 / (2 * m))**(1 / 3)
speed = hbar * k0 * h2m / hbar**2 / m * 1e-9     # m/s

print(f"Band mass: {m:.2f} m_e; phonon energy: {hw*1e3:.1f} meV")
print(f"Temperature: {T:.0f} K; thermal energy: {kT*1e3:.2f} meV")
print(f"Effective charge: {Z:.1f} e; reduced mass: {mu:.1f} u")
print(f"Lattice constant: {lattice:.2f} nm; cell area: {cell:.4f} nm^2")
print(f"Surrounding permittivity: {kappa:.1f}; screening length: {r0:.1f} nm")
print(f"e^2/(2 eps0): {coul:.4f} eV nm; hbar^2/m_e: {h2m:.5f} eV nm^2")
print(f"Squared zero-point length: {zero_point:.4e} nm^2")
print(f"Phonon occupation N: {N:.4f}")
print(f"Threshold wavevector k0: {k0:.4f} 1/nm")
print(f"eps(k0): {eps(k0):.3f}; screening share p: {p:.4f}")
print(f"Coupling W(k0): {W(k0):.4e} eV^2 nm^2")
print(f"STEP from formula: {step*1e-12:.4f} 1/ps")
print(f"Step from mesh sums: {mesh_step*1e-12:.4f} 1/ps")
print(f"Momentum-loss step from mesh: {loss_step*1e-12:.4f} 1/ps")
print(f"Shift on halving mesh density: {coarse_step/mesh_step-1:.1e}")
print(f"Emission time at threshold: {1e12/step:.4f} ps")
print(f"Electron speed at threshold: {speed:.3e} m/s")
print(f"Flight length, speed/step: {speed/step*1e9:.1f} nm")
print(f"Mesh rate at 0.95 hw: {below*1e-12:.1e} 1/ps")
for x, value in zip((0.05, 0.10, 0.15), above):
    print(f"Mesh rate at {1+x:.2f} hw: {value*1e-12:.4f} 1/ps")
print(f"Relative slope, formula: {slope:.4f}; numeric: {num_slope:.4f}")
print(f"Momentum-loss slope: {slope_loss:.4f}; numeric: {num_loss:.4f}")
print(f"Absorption rate at rest: {absorb_rest*1e-12:.4f} 1/ps")
print(f"Step/absorption at rest: {step/absorb_rest:.4f}")
print(f"Absorption rate at hw: {averaged_rate(hw, 1)*1e-12:.4f} 1/ps")
print(f"3D rate ratio, excess 0.01 to 0.0001 hw: {ratio_3d:.3f}")
print("Sizes of neglected effects:")
print(f"Homopolar input: {hw_homo*1e3:.0f} meV, {D_homo:.0f} eV/nm")
print(f"Homopolar-phonon step: {step_homo*1e-12:.4f} 1/ps")
print(f"Acoustic input: {D_ac:.1f} eV, {sound:.0f} m/s")
print(f"Acoustic rate: {rate_ac*1e-12:.4f} 1/ps")
print(f"Final-state lifetime width: {width*1e3:.3f} meV")
print(f"10-90 percent rise at fixed final-state width: {smear*1e3:.2f} meV")
rise = (phonon_energy(k0) - phonon_energy(0.0)) * 1e3
print(f"LO energy rise from q=0 to k0: {rise:.3f} meV")
print(f"Rate change by LO dispersion, 1.05 hw: {dispersion_change*100:.2f} %")
print(f"Two-band gap: {gap:.1f} eV; step change: {band_change*100:.2f} %")
for density, blocking, screen in carriers:
    print(f"Density {density:.0e} cm^-2: band-bottom filling {blocking:.4f}")
    print(f"  factor on W(k0) from carrier screening: {screen:.4f}")
print(f"Final-state field scale, {field:.2f} MV/cm: {field_smear*1e3:.2f} meV")
print(f"Thermal fraction above threshold: {np.exp(-hw/kT):.4f}")
print("OK")
```

It prints:

```
Band mass: 0.45 m_e; phonon energy: 48.0 meV
Temperature: 300 K; thermal energy: 25.85 meV
Effective charge: 1.0 e; reduced mass: 38.4 u
Lattice constant: 0.32 nm; cell area: 0.0887 nm^2
Surrounding permittivity: 5.0; screening length: 4.0 nm
e^2/(2 eps0): 9.0476 eV nm; hbar^2/m_e: 0.07620 eV nm^2
Squared zero-point length: 1.1339e-05 nm^2
Phonon occupation N: 0.1851
Threshold wavevector k0: 0.7529 1/nm
eps(k0): 8.012; screening share p: 0.3759
Coupling W(k0): 1.6307e-04 eV^2 nm^2
STEP from formula: 1.7338 1/ps
Step from mesh sums: 1.7337 1/ps
Momentum-loss step from mesh: 1.7333 1/ps
Shift on halving mesh density: 6.7e-16
Emission time at threshold: 0.5768 ps
Electron speed at threshold: 1.937e+05 m/s
Flight length, speed/step: 111.7 nm
Mesh rate at 0.95 hw: 1.3e-23 1/ps
Mesh rate at 1.05 hw: 1.7042 1/ps
Mesh rate at 1.10 hw: 1.6763 1/ps
Mesh rate at 1.15 hw: 1.6498 1/ps
Relative slope, formula: -0.3519; numeric: -0.3519
Momentum-loss slope: -0.7278; numeric: -0.7278
Absorption rate at rest: 0.2708 1/ps
Step/absorption at rest: 6.4027
Absorption rate at hw: 0.2097 1/ps
3D rate ratio, excess 0.01 to 0.0001 hw: 9.935
Sizes of neglected effects:
Homopolar input: 50 meV, 40 eV/nm
Homopolar-phonon step: 3.8880 1/ps
Acoustic input: 3.0 eV, 7000 m/s
Acoustic rate: 2.2783 1/ps
Final-state lifetime width: 2.048 meV
10-90 percent rise at fixed final-state width: 6.30 meV
LO energy rise from q=0 to k0: 0.109 meV
Rate change by LO dispersion, 1.05 hw: 0.04 %
Two-band gap: 1.8 eV; step change: -3.50 %
Density 1e+11 cm^-2: band-bottom filling 0.0102
  factor on W(k0) from carrier screening: 0.9606
Density 1e+12 cm^-2: band-bottom filling 0.0978
  factor on W(k0) from carrier screening: 0.6533
Final-state field scale, 0.01 MV/cm: 4.39 meV
Thermal fraction above threshold: 0.1562
OK
```
